**Kohn's theorem for interacting electrons in a harmonic trap**

N electrons in a harmonic trap of frequency ω, with a repulsion that depends only on their coordinate differences, absorb uniform light from the ground state at the single energy ħω, with oscillator strength f = N for one polarization. Here f = (Eₙ − Eₖ)|⟨n|D|k⟩|² in Rydberg units, and D is the sum of the electrons' x coordinates. The program diagonalizes two and three spin-polarized electrons on a line, on a grid of particle positions that does not use the centre-of-mass separation. It asserts the position and strength of the line, the darkness of the other levels, the strengths from two excited states, the commutator and ladder relations, and the classical motion under a strong constant force. For two electrons in three dimensions with true Coulomb repulsion, it applies H to explicit wave functions and finds the strength by six-dimensional quadrature. The output shows the line at 1.00000 Ry with f = 3.00000 for three electrons, while a relative excitation at 1.87830 Ry stays dark. For two electrons in a trap with an added quartic term the line moves from 1.18472 to 1.19602 Ry when the repulsion is switched on, and a small part of the strength goes to other lines.

## Verification by program

```python
"""Kohn theorem: N electrons in a harmonic trap, repelling through W(r_i-r_j),
absorb dipole light from the ground state only at the trap quantum omega,
with oscillator strength N for one polarization.
Rydberg units: hbar=1, mass=1/2, e^2=2; energies in Ry, lengths in bohr.
H = sum(p^2 + omega^2 x^2/4) + W,  D = sum x,  P = sum p,
f(k->n) = (E_n-E_k) |<n|D|k>|^2.
Line models: spin-polarized electrons, W = g/sqrt(x^2+soft^2) per pair,
on a grid of sinc functions in the particle positions themselves.
Three-dimensional model: two electrons with the true Coulomb repulsion 2/r.
"""
from itertools import combinations, permutations
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy import constants as const

omega = 1.0
soft = 2.0
coulomb = 2.0
quartic = 0.01


def build(count, points, step, g, lam=0.0):
    """Hamiltonian in the space of antisymmetric grid states."""
    index = np.arange(points)
    x = step * (index - (points - 1) / 2)
    diff = np.subtract.outer(index, index)
    safe = np.where(diff == 0, 1, diff)
    sign = (-1.0) ** np.abs(diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / step**2
    gradient = np.where(diff == 0, 0.0, sign / safe) / step
    sets = np.array(list(combinations(range(points), count)))
    rows, cols, vals = [], [], []
    perms = list(permutations(range(count)))
    for perm in perms:
        parity = np.linalg.det(np.eye(count)[list(perm)])
        rows.append(np.ravel_multi_index(tuple(sets[:, list(perm)].T),
                                         (points,) * count))
        cols.append(np.arange(len(sets)))
        vals.append(np.full(len(sets), parity / np.sqrt(len(perms))))
    embed = sp.csr_matrix(
        (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
        shape=(points**count, len(sets)))

    def lift(one_body):
        total = sp.csr_matrix((points**count, points**count))
        for p in range(count):
            left = sp.identity(points**p)
            right = sp.identity(points**(count - 1 - p))
            total = total + sp.kron(sp.kron(left, one_body), right, format="csr")
        return (embed.T @ total @ embed).toarray()

    pos = x[sets]
    pairs = list(combinations(range(count), 2))
    sep = np.array([pos[:, j] - pos[:, i] for i, j in pairs])
    potential = (omega**2 * pos**2 / 4 + lam * pos**4).sum(axis=1)
    potential = potential + (g / np.sqrt(sep**2 + soft**2)).sum(axis=0)
    ham = lift(kinetic) + np.diag(potential)
    energy, vec = np.linalg.eigh(ham)
    return SimpleNamespace(n=count, H=ham, D=pos.sum(axis=1), E=energy, V=vec,
                           grad=lift(gradient), sep2=(sep**2).mean(axis=0),
                           bins=np.rint(sep[0] / step).astype(int))


def strengths(s, start):
    gap = s.E - s.E[start]
    return gap, gap * (s.V.T @ (s.D * s.V[:, start]))**2


def push(s, force, time):
    """Constant force on every electron, switched on suddenly."""
    e, u = np.linalg.eigh(s.H - force * np.diag(s.D))
    start = s.V[:, 0]
    psi = u @ (np.exp(-1j * e * time) * (u.T @ start))
    prob = np.abs(psi)**2
    shift = prob @ s.D / s.n
    gain = np.vdot(psi, s.H @ psi).real - s.E[0]
    change = np.bincount(s.bins, prob) - np.bincount(s.bins, start**2)
    return shift, gain, np.max(np.abs(change))


# Splitting of a sum of squares into total and pair differences
sample = np.random.default_rng(1).normal(size=5)
pair_sum = sum((a - b)**2 for a, b in combinations(sample, 2))
assert abs((sample**2).sum() - (sample.sum()**2 + pair_sum) / 5) < 1e-12

print(f"Trap quantum omega: {omega:.3f} Ry")
ev = omega * const.value("Rydberg constant times hc in eV")
wave_nm = const.h * const.c / (ev * const.e) * 1e9
print(f"Trap quantum: {ev:.4f} eV; light wavelength: {wave_nm:.2f} nm")
print(f"Line models: pair repulsion {coulomb:.1f}/sqrt(x^2+soft^2) Ry, "
      f"soft = {soft:.1f} bohr")

# Three electrons on a line
three = build(3, 24, 0.75, coulomb)
gap, f = strengths(three, 0)
bright = int(np.argmax(f))
dark_sum = np.abs(np.delete(f, bright)).sum()
assert abs(gap[bright] - omega) < 1e-4
assert abs(f[bright] - 3) < 1e-3 and dark_sum < 1e-3
assert abs(f.sum() - 3) < 1e-3
print(f"N=3 ground energy: {three.E[0]:.5f} Ry")
print("N=3 level | excitation (Ry) | f | mean square pair separation (bohr^2)")
spread = three.sep2 @ three.V[:, :7]**2
for k in range(7):
    print(f"  {k} | {gap[k]:.5f} | {abs(f[k]):.6f} | {spread[k]:.4f}")
print(f"N=3 summed |f| of all dark states: {dark_sum:.1e}")
print(f"N=3 sum of all f: {f.sum():.5f}")
assert abs(spread[bright] - spread[0]) < 1e-3
assert gap[2] < 1.99 and spread[2] - spread[0] > 0.1

# Absorption and emission from excited stationary states
for start, quanta in ((1, 1), (2, 0)):
    gap_k, f_k = strengths(three, start)
    up = np.abs(gap_k - omega) < 2e-3
    down = np.abs(gap_k + omega) < 2e-3
    rest = np.abs(f_k[~(up | down)]).sum()
    assert abs(f_k[up].sum() - 3 * (quanta + 1)) < 5e-3
    assert abs(f_k[down].sum() + 3 * quanta) < 5e-3 and rest < 5e-3
    print(f"N=3 from level {start}: f up {f_k[up].sum():.4f}, "
          f"f down {f_k[down].sum() + 0.0:.4f}, elsewhere {rest:.1e}")

# Two electrons on a line: operator relations acting on the ground state
two = build(2, 40, 0.5, coulomb)
psi0 = two.V[:, 0]
dpsi, gpsi = two.D * psi0, two.grad @ psi0
err_d = np.linalg.norm(two.H @ dpsi - two.D * (two.H @ psi0) + 2 * gpsi)
err_p = np.linalg.norm(two.H @ gpsi - two.grad @ (two.H @ psi0)
                       + omega**2 / 2 * dpsi)
a, b = 0.5 * np.sqrt(omega / 2), 1 / np.sqrt(2 * omega)
lowered, raised = a * dpsi + b * gpsi, a * dpsi - b * gpsi
err_up = np.linalg.norm(two.H @ raised - (two.E[0] + omega) * raised)
assert max(err_d, err_p, err_up, np.linalg.norm(lowered)) < 1e-3
assert abs(np.linalg.norm(raised) - 1) < 1e-4
print(f"N=2 residual norm of [H,D] relation: {err_d:.1e} Ry bohr")
print(f"N=2 residual norm of [H,P] relation: {err_p:.1e} Ry/bohr")
print(f"N=2 norm of A psi0: {np.linalg.norm(lowered):.1e}; "
      f"norm of A^dagger psi0: {np.linalg.norm(raised):.6f}")

# Main line with and without repulsion, harmonic and quartic traps
print(f"Quartic trap: added term {quartic:.3f} x^4 Ry (x in bohr)")
results = {}
for name, lam in (("harmonic", 0.0), ("quartic", quartic)):
    for g in (0.0, coulomb):
        s = two if (lam == 0 and g == coulomb) else build(2, 40, 0.5, g, lam)
        gap2, f2 = strengths(s, 0)
        top = int(np.argmax(f2))
        results[name, g] = (gap2[top], f2[top], s)
        assert abs(f2.sum() - 2) < 1e-3
        print(f"N=2 {name}, g={g:.0f} Ry bohr: E0 {s.E[0]:.5f} Ry, "
              f"line {gap2[top]:.5f} Ry, f {f2[top]:.5f}, sum {f2.sum():.5f}")
        if lam == 0:
            assert abs(gap2[top] - omega) < 1e-4 and abs(f2[top] - 2) < 1e-4
assert abs(results["quartic", 0.0][0] - results["quartic", coulomb][0]) > 0.01
assert 2 - results["quartic", coulomb][1] > 1e-5

# Strong constant force: only the centre of mass responds
force, time = 0.5, 2.0
shift, gain, change = push(two, force, time)
x_class = 2 * force / omega**2 * (1 - np.cos(omega * time))
v_class = 2 * force / omega * np.sin(omega * time)
e_class = 2 * (v_class**2 + omega**2 * x_class**2) / 4
change_q = push(results["quartic", coulomb][2], force, time)[2]
assert abs(shift - x_class) < 1e-3 and abs(gain - e_class) < 1e-3
assert change < 1e-5 and change_q > 1e-4
print(f"Force per electron {force:.2f} Ry/bohr for time {time:.2f} hbar/Ry")
print(f"  displacement: quantum {shift:.5f}, classical {x_class:.5f} bohr")
print(f"  energy gain: quantum {gain:.5f}, classical {e_class:.5f} Ry")
print(f"  largest change of pair-separation probability per grid step: harmonic "
      f"{change:.1e}, quartic {change_q:.1e}")

# Three dimensions, true Coulomb repulsion: H applied to explicit functions
q = sy.symbols("x1 y1 z1 x2 y2 z2", real=True)
r12 = sy.sqrt(sum((q[i] - q[i + 3])**2 for i in range(3)))
square = sum(c**2 for c in q)
ground = (1 + r12 / 2) * sy.exp(-square / 4)
places = [(0.3, -0.5, 0.8, 1.1, 0.4, -0.2), (1.7, 0.6, -0.9, -0.4, 1.2, 0.5)]


def local_energy(func):
    h_func = -sum(sy.diff(func, c, 2) for c in q) + (square / 4 + 2 / r12) * func
    ratio = sy.lambdify(q, h_func / func, "numpy")
    return np.array([float(ratio(*p)) for p in places])


e_ground = local_energy(ground)
e_sum = local_energy((q[0] + q[3]) * ground)
e_diff = local_energy((q[0] - q[3]) * ground)
assert np.allclose(e_ground, 4, atol=1e-9)
assert np.allclose(e_sum, e_ground + omega, atol=1e-9)
assert abs(e_diff[0] - e_diff[1]) > 1e-2
print("3D N=2, H psi/psi at two places (Ry):")
for label, val in (("psi0", e_ground), ("(x1+x2) psi0", e_sum),
                   ("(x1-x2) psi0", e_diff)):
    print(f"  {label}: {val[0]:.6f}, {val[1]:.6f}")

# Six-dimensional quadrature; the kink at r12=0 limits it to about 0.01
node, weight = np.polynomial.hermite_e.hermegauss(12)
first, second = [m.ravel() for m in np.meshgrid(node, node, indexing="ij")]
w2 = np.outer(weight, weight).ravel()
d2 = (first - second)**2
dist = np.sqrt(d2[:, None, None] + d2[None, :, None] + d2[None, None, :])
density_x = w2 * np.einsum("ijk,j,k->i", (1 + dist / 2)**2, w2, w2)
norm = density_x.sum()
mean_sum = density_x @ (first + second)**2 / norm
mean_diff = density_x @ d2 / norm
f_3d = (e_sum[0] - e_ground[0]) * mean_sum
assert abs(f_3d - 2) < 0.01
print(f"3D N=2 mean (x1+x2)^2: {mean_sum:.3f} bohr^2; "
      f"mean (x1-x2)^2: {mean_diff:.3f} bohr^2")
print(f"3D N=2 oscillator strength: {f_3d:.3f} (quadrature error below 0.01)")
print("PASS")
```

Output:

```
Trap quantum omega: 1.000 Ry
Trap quantum: 13.6057 eV; light wavelength: 91.13 nm
Line models: pair repulsion 2.0/sqrt(x^2+soft^2) Ry, soft = 2.0 bohr
N=3 ground energy: 6.41826 Ry
N=3 level | excitation (Ry) | f | mean square pair separation (bohr^2)
  0 | 0.00000 | 0.000000 | 9.0333
  1 | 1.00000 | 3.000000 | 9.0333
  2 | 1.87830 | 0.000000 | 12.9788
  3 | 2.00000 | 0.000000 | 9.0333
  4 | 2.76581 | 0.000000 | 14.9529
  5 | 2.87830 | 0.000000 | 12.9788
  6 | 3.00000 | 0.000000 | 9.0333
N=3 summed |f| of all dark states: 1.1e-08
N=3 sum of all f: 3.00000
N=3 from level 1: f up 6.0000, f down -3.0000, elsewhere 6.1e-08
N=3 from level 2: f up 3.0000, f down 0.0000, elsewhere 8.4e-08
N=2 residual norm of [H,D] relation: 5.0e-15 Ry bohr
N=2 residual norm of [H,P] relation: 2.7e-05 Ry/bohr
N=2 norm of A psi0: 3.0e-07; norm of A^dagger psi0: 1.000000
Quartic trap: added term 0.010 x^4 Ry (x in bohr)
N=2 harmonic, g=0 Ry bohr: E0 2.00000 Ry, line 1.00000 Ry, f 2.00000, sum 2.00000
N=2 harmonic, g=2 Ry bohr: E0 2.67122 Ry, line 1.00000 Ry, f 2.00000, sum 2.00000
N=2 quartic, g=0 Ry bohr: E0 2.15348 Ry, line 1.18472 Ry, f 1.99727, sum 2.00000
N=2 quartic, g=2 Ry bohr: E0 2.84493 Ry, line 1.19602 Ry, f 1.99664, sum 2.00000
Force per electron 0.50 Ry/bohr for time 2.00 hbar/Ry
  displacement: quantum 1.41615, classical 1.41615 bohr
  energy gain: quantum 1.41615, classical 1.41615 Ry
  largest change of pair-separation probability per grid step: harmonic 1.4e-09, quartic 1.7e-02
3D N=2, H psi/psi at two places (Ry):
  psi0: 4.000000, 4.000000
  (x1+x2) psi0: 5.000000, 5.000000
  (x1-x2) psi0: 4.283218, 4.664386
3D N=2 mean (x1+x2)^2: 2.000 bohr^2; mean (x1-x2)^2: 2.739 bohr^2
3D N=2 oscillator strength: 2.000 (quadrature error below 0.01)
PASS
```
